# Nonlocal heating of drifting electrons in an exponentially rising field

Let electrons drift towards positive $x$ under a force $qF(x)$, where $q>0$ is the elementary charge and $F>0$ is the force per unit charge. The electric field vector itself points the other way, because electrons are negative. The field rises as

$$F(x)=F_m e^{x/l},\qquad x\le 0,$$

with its peak $F_m$ at $x=0$. We seek the excess thermal energy $\theta=k(T-T_0)$ of electrons at temperature $T$ in a lattice at uniform temperature $T_0$.

Suppose that the heating is linear in the field and depends only on the field upstream, that the medium is the same at every $x$, and that no heat is injected from far upstream. Moving the observation point by $a$, while staying at $x\le0$, multiplies the whole upstream field, as seen from that point, by $e^{a/l}$. Linearity then multiplies $\theta$ by the same factor, so $\theta(x)$ is proportional to $F(x)$. Since $qF$ is an energy per length,

$$\theta(x)=C\,qF(x)\,\lambda ,$$

where $C$ is a number and $\lambda$ a length. If relaxation introduces one further length $L$, then $\lambda$ depends on $l$ and $L$ alone. Symmetry does not say how they combine, nor does it give $C$. Both follow from the energy balance.

Take a parabolic band of mass $m$ and a nondegenerate gas whose velocity distribution is a Maxwellian shifted by the drift speed $v$. Write the electron velocity as $(v+c_x,c_y,c_z)$, with $\langle c_i\rangle=0$ and $\langle c_i^2\rangle=kT/m$. The energy flux per electron is

$$\left\langle (v+c_x)\frac m2\left(v^2+2vc_x+c^2\right)\right\rangle
=v\frac{mv^2}{2}+v\left\langle\frac{mc^2}{2}\right\rangle+mv\langle c_x^2\rangle .$$

The terms odd in $c_x$, including $c_xc^2$, have averaged to zero. The second term on the right is $v(3/2)kT$ and the third is $vkT$. Hence the flux per electron is

$$v\left(\frac52kT+\frac{mv^2}{2}\right).$$

Of the factor $5/2$, the part $3/2$ is thermal energy carried by the stream, and the remaining $1$ is the work done by its pressure.

Let $n$ be the number of electrons per unit length of channel, integrated over its cross-section. In steady state, without generation or recombination, $nv$ is constant. The field supplies power $nvqF$. Collisions return the excess energy to the lattice in a constant time $\tau$. Neglecting for now the drift energy in this loss, we have

$$\frac{d}{dx}\left[nv\left(\frac52kT+\frac{mv^2}{2}\right)\right]
=nvqF-\frac{n}{\tau}\frac32k(T-T_0).$$

Changes of transverse potential energy and heat conduction are also left out. Because $v$ is constant, $mv^2/2$ has no derivative. Dividing by $nv$ and using $d(kT)/dx=d\theta/dx$ gives

$$\frac52\frac{d\theta}{dx}=qF-\frac{3\theta}{2v\tau}.$$

Multiplication by $2/5$ puts this in the form

$$\frac{d\theta}{dx}+\frac{\theta}{L}=\frac25qF,\qquad L=\frac53v\tau .$$

Thus $L$ is the distance over which an excess temperature decays along the stream once the field is removed. It exceeds $v\tau$ because the stream carries $5/2$ units of energy for every $3/2$ units subject to relaxation.

To solve the equation, multiply by $e^{x/L}$. The left side becomes a total derivative:

$$\frac{d}{dx}\left(\theta e^{x/L}\right)=\frac25qF(x)e^{x/L}.$$

Integrate from a point $x_0$ to $x$ and divide by $e^{x/L}$:

$$\theta(x)=\theta(x_0)e^{-(x-x_0)/L}+\frac25q\int_{x_0}^{x}F(x')e^{-(x-x')/L}\,dx'.$$

For $x_0\to-\infty$ with $\theta(x_0)\to0$, the first term vanishes. This upstream condition excludes the additional solution proportional to $e^{-x/L}$. Put $s=x-x'$ and insert the exponential field:

$$\theta(x)=\frac25qF(x)\int_0^\infty e^{-s(1/l+1/L)}\,ds
=\frac25\,\frac{qF(x)}{1/l+1/L}.$$

Since $1/l+1/L=(L+l)/(Ll)$, the result is

$$\boxed{k(T-T_0)=\frac25\,qF\,\frac{Ll}{L+l}}.$$

The unknowns of the opening argument are therefore $C=2/5$ and $\lambda=Ll/(L+l)$. The integrand also gives $\lambda$ a direct meaning. The heat present at $x$ was supplied at upstream distances $s$ with weight $e^{-s/\lambda}$, whose mean distance is $\lambda$. The electrons thus retain heat from a region where the field was weaker.

When $L\ll l$, the field hardly changes during relaxation and $\theta\simeq(2/5)qFL=(2/3)qFv\tau$. This is the local law, in which power gained equals power lost at each point. Its ratio to the full result is

$$\frac{(2/5)qFL}{(2/5)qFLl/(L+l)}=1+\frac Ll .$$

A local estimate is therefore too high throughout the rise. One may try to repair it by repeated substitution of $\theta=(2/5)qFL-L\theta'$, which gives

$$\theta=\frac25qL\left(F-LF'+L^2F''-\cdots\right)
=\frac25qFL\left(1-\frac Ll+\frac{L^2}{l^2}-\cdots\right).$$

The series converges for $L<l$ and then sums to the result above. For larger $L$ the integral still exists, although the gradient series does not converge.

When $l\ll L$, relaxation has little time to act and $\theta\simeq(2/5)qFl$. The work received by one electron is

$$q\int_{-\infty}^{x}F(x')\,dx'=qFl ,$$

so the thermal energy $(3/2)\theta$ is three fifths of the work, and pressure work accounts for the other two fifths. At general $L/l$, the convected excess is $(5/2)\theta=qFl\,L/(L+l)$. The loss to the lattice accumulated upstream is

$$\int_{-\infty}^{x}\frac{3\theta}{2v\tau}\,dx'
=\frac52\,\frac{\theta l}{L}=qFl\,\frac{l}{L+l}.$$

The two fractions, $L/(L+l)$ and $l/(L+l)$, add to one, as energy conservation requires. The steep limit belongs to the model without heat conduction, a restriction that becomes important below.

A real rise begins somewhere. If it starts a distance $X$ upstream with $\theta=0$, the upper limit of the $s$ integral is $X$ in place of infinity, and

$$\theta=\frac25qF\lambda\left(1-e^{-X/\lambda}\right).$$

The end of the rise matters too. Suppose that beyond the peak the field falls as $F_me^{-x/l}$, with $v$ and $\tau$ unchanged. Starting from $\theta(0)=(2/5)qF_m\lambda$, the integral solution for $x>0$ and $L\ne l$ is

$$\theta=\frac25qF_m\left[\lambda e^{-x/L}+D\left(e^{-x/l}-e^{-x/L}\right)\right],\qquad D=\frac{Ll}{l-L}.$$

At the maximum, $\theta'=0$, so the balance requires $\theta=(2/5)qLF_me^{-x/l}$. Equating the two expressions gives $(D-L)e^{-x/l}=(D-\lambda)e^{-x/L}$. Here $D-L=L^2/(l-L)$ and $D-\lambda=2L^2l/(l^2-L^2)$, so

$$x_{\max}=\frac{Ll}{l-L}\ln\frac{2l}{l+L}>0 .$$

As $L\to l$ this tends to $l/2$. Without heat conduction the hottest point thus lies downstream of the field peak, because at the field peak the electrons are still below the temperature given by the local law. The boxed formula gives the temperature at the peak of the field, and how far the maximum exceeds it depends on how fast the field falls. For $L/l=2/3$ and this symmetric fall the maximum excess is 16 percent higher; if the field falls over a length $l/20$, it is only about 1 percent higher. For so abrupt a fall, heat conduction, treated below, changes both the place and the value of the maximum, so this last figure does not describe an abrupt drain junction.

For a numerical case take rough values for the drain end of a long silicon n-channel transistor under its gate oxide: $v=1.0\times10^7$ cm/s, $\tau=0.40$ ps, $l=100$ nm, $F_m=0.20$ MV/cm and $T_0=300$ K. The exponential field is an input set by gate and drain in two dimensions; it is not derived from the charge of a one-dimensional stream. In these units $v\tau=40$ nm, and

$$L=\frac53(40\ \text{nm})=66.7\ \text{nm},\qquad
\lambda=\frac{66.7\times100}{166.7}\ \text{nm}=40\ \text{nm}.$$

With $F_m=0.020$ V/nm,

$$\theta=0.4\times0.020\times40\ \text{eV}=0.320\ \text{eV}.$$

Adding $kT_0=0.0259$ eV gives $kT=0.346$ eV, or $T\simeq4000$ K. This temperature describes the electrons, while the lattice remains at 300 K. The local law would give an excess of 0.533 eV and a temperature near 6500 K, larger in excess by the factor $1+L/l=1.67$. At $x=-100$ nm the field is 0.0736 MV/cm and the excess 0.118 eV; both are smaller than at the peak by the factor $e$.

The energy account is equally direct. The full exponential supplies $qF_ml=2.0$ eV per electron. The stream retains 0.8 eV as convected excess, of which 0.48 eV is thermal energy and 0.32 eV pressure work; the lattice has received 1.2 eV. If the rise begins at 0.020 MV/cm, its length is $X=l\ln10=230$ nm, and starting there at $T_0$ lowers the final excess by $e^{-X/\lambda}$, or 0.32 percent.

As a test of the solution, the energy balance was integrated numerically for $L/l$ from 0.01 to 100, starting with no excess at $25\lambda$ upstream. The largest relative difference from the boxed formula was $1.4\times10^{-9}$. This confirms the solution of the balance, but says nothing about the physics omitted from it.

The first omission is drift energy in the relaxation term. Adding $mv^2/2$ to the energy being relaxed adds $-mv^2/(5v\tau)$ to the right side of the equation for $\theta$. The constant response is this source times $L$:

$$\delta\theta=-\frac{mv^2}{5v\tau}\,\frac{5v\tau}{3}=-\frac{mv^2}{3}.$$

For a mass of 0.26 free-electron masses it is $-4.9$ meV, small beside 0.320 eV. Far upstream, however, it would make $T<T_0$. The cause is the assumed speed: as $F\to0$, the field cannot supply the energy needed to maintain a fixed drift. Constant $v$ is an approximation for the high-field part of the rise.

The factor $5/2$ also depends on the distribution. If the momentum-relaxation time varies with energy as $\varepsilon^r$, the field-driven part of the distribution is proportional to $\varepsilon^r v_xe^{-\varepsilon/kT}$. The current contains another $v_x$, and the density of states contributes $\varepsilon^{1/2}$, so the mean energy carried per unit current is

$$kT\frac{\int_0^\infty y^{r+5/2}e^{-y}dy}{\int_0^\infty y^{r+3/2}e^{-y}dy}
=\left(r+\frac52\right)kT,$$

by one integration by parts. For $r=-1/2$ the factor is 2. With $v$ and $\tau$ fixed, the exponential solution obeys $2\theta/l+3\theta/(2v\tau)=qF$, which raises the excess by 8.7 percent.

Heat conduction requires a closer look. For a momentum-relaxation time $\tau_m$ independent of energy ($r=0$), consider a temperature gradient that produces no additional particle flux. The change of the distribution is $-\tau_mv_xf_0(\varepsilon/kT-5/2)T'/T$, where the $-5/2$ enforces zero flux. Using $\langle v_x^2g(\varepsilon)\rangle=(2/3m)\langle\varepsilon g\rangle$, the heat flux is

$$Q=-\frac{2n\tau_m}{3m}\frac{T'}{T}\left\langle\varepsilon^2\left(\frac{\varepsilon}{kT}-\frac52\right)\right\rangle .$$

The Maxwellian moments $\langle\varepsilon^3\rangle=(105/8)(kT)^3$ and $\langle\varepsilon^2\rangle=(15/4)(kT)^2$ make the bracket $(15/4)(kT)^2$. With mobility $\mu=q\tau_m/m$,

$$Q=-\frac52\,\frac{n\mu}{q}\,kT\,(kT)' .$$

Since $n$ and $v$ are uniform, the drag $mv/\tau_m$ balances the electric force less the pressure gradient, so $v=\mu[F-(kT)'/q]$. The mobility must adjust along the channel to keep $v$ constant. Define $u=(kT)'/(qF)$. Then $Q/(nv)=-(5/2)kT\,u/(1-u)$. For the exponential solution $u$ is constant and $\theta=uqFl$. Inserting this flux in the energy balance and dividing by $qF$ gives

$$\frac52u\left[1-\frac{u}{1-u}+\frac lL\right]=1.$$

Multiplication by $1-u$ yields a quadratic. For $l/L=1.5$ it is $8.75u^2-7.25u+1=0$. The smaller root, which joins continuously to the solution without conduction, is $u=0.175$. Hence $\theta=0.350$ eV, an increase of 9.3 percent. In this solution conduction brings heat back from the hotter downstream side, as if the exponential rise continued beyond $x=0$. With conduction the balance is of second order, and the field within a length of order $kT/(qF)$, about 20 nm, downstream of the peak controls the value there. Solving the same balance with $u$ free to vary gives 0.330 eV at $x=0$ (+3 percent) if the field stays at $F_m$, 0.316 eV (−1.4 percent) for the symmetric fall $F_me^{-x/l}$, and 0.282 eV (−12 percent) for a fall over 20 nm. Even the sign of the conduction correction at the peak therefore depends on the downstream field. The hottest point moves as well. For the symmetric fall it lies about 26 nm downstream, at 0.34 eV; for the fall over 20 nm it lies about 2 nm upstream of the field peak; for a fall over 5 nm it lies about 11 nm upstream, at 0.259 eV, 19 percent below the boxed value.

For general $l/L$ the discriminant is $[(5/2)(1+l/L)+1]^2-10(2+l/L)$. It is negative below $l/L=0.665$, which is about 44 nm for the present $L$. No real exponential solution of this form then exists. Solutions in which $u$ varies along the rise still exist, and the downstream field selects among them. For $l=30$ nm the excess at the peak is 0.191 eV if the field stays at $F_m$ and 0.166 eV for a symmetric fall, against 0.166 eV from the boxed formula; for $l=10$ nm and a constant downstream field it is 31 percent above the boxed value. In a steep rise the temperature at the peak thus depends on what lies downstream. It depends on the upstream field too. Fixed $v$ makes $\mu$ grow without bound as $F\to0$, and the heat conducted away upstream, under 1 percent of $qF_ml$ for $l=100$ nm, is about 8 percent for $l=30$ nm and about half for $l=10$ nm. If the upstream field levels off at 0.020 MV/cm, conduction raises the excess for $l=10$ nm by 39 percent instead of 31. The threshold and the size of the correction also depend on $r$. For $r=-1$ a temperature gradient at uniform $n$ drives no particle flux, so $v=\mu F$, both factors $5/2$ in the energy flux become $3/2$, and the exponential solution obeys $(3/2)u(1-u)+(5/2)u\,l/L=1$. Conduction then adds 6 percent at $l=100$ nm, and the exponential solution is lost only below about 25 nm. Once $l$ approaches the mean free path, a heat flux proportional to the local gradient is itself doubtful, and the distribution must be calculated. In the example $\tau_m=mv/[qF(1-u)]$ is about 9 fs at the peak for a mass of 0.26 free-electron masses, which gives a free path of 7 to 8 nm there and about 13 nm at $x=-100$ nm. The figures for a 10 nm rise or a 5 nm fall are therefore indicative only.

Silicon's conduction band is also not parabolic at these energies. For any isotropic band, take a drifting distribution proportional to $e^{-(\varepsilon-vp_x)/kT}$, which for a parabolic band is the shifted Maxwellian used above. To first order in $v$ it is $f_0(1+vp_x/kT)$ with $f_0\propto e^{-\varepsilon/kT}$, and it carries energy flux $v\langle v_xp_x\varepsilon\rangle/kT$ per electron. Because $f_0v_x=-kT\,\partial f_0/\partial p_x$, integration by parts turns this into $v\langle\varepsilon+p_xv_x\rangle$. The same step gives $\langle p_xv_x\rangle=kT$, so the mean velocity $v\langle p_xv_x\rangle/kT$ is indeed $v$. With $w(T)$ the mean energy, the balance becomes

$$\frac{d}{dx}(w+kT)=qF-\frac{w(T)-w(T_0)}{v\tau}.$$

Take $p^2/2m=\varepsilon(1+\alpha\varepsilon)$ with the rough value $\alpha=0.5$ eV$^{-1}$, and hold $v$ and $\tau$ fixed. Numerical integration gives $kT=0.284$ eV, or about 3300 K, and an excess 19 percent below the parabolic value. The mean energy nevertheless rises slightly, from 0.519 to 0.543 eV. The added density of states makes $w/kT$ larger than $3/2$, so more energy is stored at a given temperature and a smaller share of the convected energy is pressure work. Mean energy is here the steadier quantity.

These parameters are meant to represent a long device with a gradual field rise, not every silicon transistor. In a short device with a rise of a few tens of nanometres, conduction and the downstream field can shift the peak temperature appreciably. Real electrons also break the assumption of constant speed: they can overshoot the saturated value where the field rises quickly. Since $nv$ is conserved, the balance per electron keeps its form when $v$ varies, apart from the change of drift energy, and $v$ enters through $L$. A speed 30 percent higher throughout the rise, at fixed $\tau$, raises the excess by 16 percent; one 10 percent lower, as a rough allowance for a hotter lattice, reduces it by 6 percent. Nonparabolicity is among the largest of these changes, but the ranking depends on the inputs. A speed 30 percent lower, which is possible in an inversion layer, reduces the excess by 20 percent. The exponent $r=-1$, which matches the nearly $1/T$ fall of mobility that constant $v$ requires near the peak, raises it by 19 percent. The corrections interact, so their percentages should not simply be added.

Impact ionization can be estimated from a rough rate $A e^{-B/F}$ per unit length, with $A\approx7\times10^5$ cm$^{-1}$ and $B\approx1.2$ MV/cm. Charge each event a gap of about 1.1 eV plus $(5/2)kT$ to heat the new electron. The field that would give the same $\theta$ in the local law is $F_ml/(L+l)=0.12$ MV/cm. At this effective field the loss is a few parts in $10^4$ of the field's power at the peak; using the peak field itself gives between one and two percent. Either estimate is small here. Degeneracy is a small effect too: at a rough density of $10^{18}$ cm$^{-3}$ and a density-of-states mass of about 1.1 free-electron masses, an ideal Fermi gas at 300 K has a pressure 0.6 percent above $nkT_0$.

The temperature needs more caution when it is used to predict injection into the oxide. A parabolic Maxwellian at 0.346 eV places a fraction $4.6\times10^{-4}$ of the electrons above a rough Si/SiO$_2$ barrier of 3.1 eV. The local-law temperature would place $1.1\times10^{-2}$ there, about 25 times more. Yet the rise from 0.020 to 0.20 MV/cm supplies just 1.8 eV per electron. Reaching 3.1 eV requires energy from elsewhere, such as collisions between electrons, absorbed phonons or a further potential drop. The Maxwellian assigns 1.5 percent of the electrons more than 1.8 eV without asking how they obtained it. The nonlocal temperature is therefore a measure of mean heating. An injection rate needs the high-energy distribution, the direction of motion and the transmission of the barrier as well. The numerical output below lists the main values.

## Computed values

```
lattice temperature T0 = 300 K
lattice thermal energy kT0 = 0.02585 eV
drift speed v = 1.00e+07 cm/s
energy-relaxation time tau = 0.40 ps
v tau = 40.0 nm
energy-relaxation length L = 66.67 nm
field growth length l = 100.0 nm
combined length L l/(L+l) = 40.00 nm
peak field = 0.200 MV/cm
excess thermal energy k(T-T0) = 0.3200 eV
thermal energy kT = 0.3459 eV
electron temperature T = 4013 K
local-law excess = 0.5333 eV
local-law electron temperature = 6489 K
local/nonlocal excess ratio = 1.6667
steep-field limit of excess = 0.8000 eV
x = -200 nm: F = 0.0271 MV/cm, excess = 0.0433 eV
x = -100 nm: F = 0.0736 MV/cm, excess = 0.1177 eV
x = 0 nm: F = 0.2000 MV/cm, excess = 0.3200 eV
largest relative error in L/l scan = 1.4e-09
field at start of rise = 0.020 MV/cm
length of rise = 230.3 nm
finite-start reduction = 0.316 percent
conductivity mass / free mass = 0.26
drift-energy shift of kT = -4.93 meV
excess change for r = -1/2: +8.7 percent
excess with heat conduction = 0.3496 eV
conduction change = +9.3 percent
example l/L = 1.500
least l/L for conduction solution = 0.665
nonparabolicity = 0.50 1/eV
nonparabolic kT = 0.2844 eV
nonparabolic temperature = 3301 K
nonparabolic excess change = -19.2 percent
parabolic mean energy = 0.5188 eV
nonparabolic mean energy = 0.5426 eV
excess change, v up 30 percent: +16.1 percent
excess change, v down 10 percent: -6.2 percent
effective heating field = 0.1200 MV/cm
ionization loss/field power, effective field = 2.5e-04
ionization loss/field power, local field = 1.5e-02
rough carrier density = 1.0e+18 cm^-3
degenerate pressure/(n k T0) = 1.00627
potential energy gained in rise = 1.800 eV
rough oxide barrier = 3.1 eV
Maxwell fraction above energy gained = 1.54e-02
Maxwell fraction above barrier = 4.55e-04
same fraction, local-law temperature = 1.13e-02
```
